# Switch from linear to parabolic oxide growth with a zero-order reaction: a numerical check

```python
"""
Result under test: oxide growth with a zero-order interface reaction.
The reaction flux is F = min(R, D*C/x), and dx/dt = F/N.  Growth is linear
up to x_c = D*C/R, then parabolic; the rate is continuous at x_c and its
time derivative jumps from 0 to -R^3/(N^2*D*C).

D  diffusivity of oxidant in the oxide        (cm^2/s)
C  dissolved concentration at outer surface   (cm^-3)
N  oxidant molecules built into unit volume   (cm^-3)
R  fixed flux taken by the reaction           (cm^-2 s^-1)
K  half-saturation concentration of a softened law Fmax*c/(K+c);
   kappa = K/C, and Fmax = R*(1+kappa) keeps the initial flux equal to R.
eps = C/N measures the oxidant stored in the oxide.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

NM, HOUR = 1e-7, 3600.0            # in cm and s
D, C, N, R = 7e-9, 5e16, 2.2e22, 4e13
T = 1273.0                         # K

x_c = D * C / R
t_c = N * D * C / R**2
rate_lin = R / N
B = 2 * D * C / N
jump = -R**3 / (N**2 * D * C)


def balance_flux(x, kappa, surface=C):
    """Flux from the root of diffusion supply = softened reaction."""
    K, f_max = kappa * C, R * (1 + kappa)

    def excess(u):
        c = u * surface
        return (f_max * c / (K + c) - D * (surface - c) / x) / R

    u = brentq(excess, 0.0, 1.0, xtol=1e-15, rtol=1e-14)
    return D * surface * (1 - u) / x


def numerical_time(x_end, x_start, kappa):
    """Growth time by quadrature of N/F over thickness."""
    cuts = [x_start / x_c, x_end / x_c]
    if cuts[0] < 1 < cuts[1]:
        cuts.insert(1, 1.0)
    total = 0.0
    for a, b in zip(cuts[:-1], cuts[1:]):
        total += quad(lambda s: R / balance_flux(s * x_c, kappa), a, b,
                      epsabs=1e-8, epsrel=1e-8, limit=200)[0]
    return total * N * x_c / R


def thickness(t, x0=0.0):
    """Closed form for the zero-order reaction, initial oxide x0."""
    if x0 >= x_c:
        return np.sqrt(x0**2 + B * t)
    t_switch = N * (x_c - x0) / R
    if t <= t_switch:
        return x0 + rate_lin * t
    return np.sqrt(x_c**2 + B * (t - t_switch))


def first_order_thickness(t):
    return np.sqrt(x_c**2 + B * t) - x_c


SHARP = 1e-10                      # kappa so small that the law is zero-order

# Minimum law, and both growth branches with and without initial oxide
for s in (0.3, 0.9, 1.2, 3.0):
    assert abs(balance_flux(s * x_c, SHARP) / min(R, D * C / (s * x_c)) - 1) < 1e-7
for x0, x1 in ((0, 40), (0, 87.5), (0, 200), (20, 60), (20, 200), (120, 250)):
    t_num = numerical_time(x1 * NM, x0 * NM, SHARP)
    assert abs(thickness(t_num, x0 * NM) / (x1 * NM) - 1) < 1e-6
t_late = numerical_time(3 * x_c, 0.0, SHARP)
assert abs(B * (t_late - t_c / 2) / (3 * x_c)**2 - 1) < 1e-6


# Continuity of the rate and jump of its time derivative
def acceleration(x):
    step = 1e-4 * x_c
    slope = (balance_flux(x + step, SHARP) - balance_flux(x - step, SHARP)) / (2 * step)
    return slope * balance_flux(x, SHARP) / N**2


below, above = acceleration(0.999 * x_c), acceleration(1.001 * x_c)
assert abs(below / jump) < 1e-3
assert abs(above / jump - 1) < 5e-3          # sampled 0.1 % beyond the switch
assert abs(balance_flux(x_c, SHARP) / R - 1) < 1e-4

# First-order limit of the softened law
for s in (0.5, 1.0, 3.0):
    t_num = numerical_time(s * x_c, 0.0, 1e7)
    assert abs(first_order_thickness(t_num) / (s * x_c) - 1) < 1e-5
assert abs(first_order_thickness(t_c) / x_c - (np.sqrt(3) - 1)) < 1e-12
late_lag = thickness(1e5 * t_c) - first_order_thickness(1e5 * t_c)
assert abs(late_lag / x_c - 1) < 5e-3


# Rounding of the corner, and response to doubled surface concentration
def corner_deficit(kappa):
    return np.sqrt(kappa**2 + kappa) - kappa


for kappa in (1e-4, 0.01, 0.1, 1.0, 3.0, 100.0):
    assert abs(1 - balance_flux(x_c, kappa) / R - corner_deficit(kappa)) < 1e-9
    thin = 1e-5 * x_c
    gain = balance_flux(thin, kappa, 2 * C) / balance_flux(thin, kappa)
    assert abs(gain - 2 * (1 + kappa) / (2 + kappa)) < 1e-3
    up, down = (balance_flux(thin, kappa, C * g) for g in (1.01, 0.99))
    order = np.log(up / down) / np.log(1.01 / 0.99)
    assert abs(order - kappa / (1 + kappa)) < 1e-3
assert abs(balance_flux(1.9 * x_c, SHARP, 2 * C) / R - 1) < 1e-6
assert balance_flux(2.1 * x_c, SHARP, 2 * C) < 0.96 * R


def moving_boundary(eps, n=100):
    """Full diffusion equation on a growing oxide, lengths in x_c, times in t_c.

    Returns switch thickness, rate drop shortly after the switch, the short
    time used, and rate*thickness at late time.
    """
    h = 1.0 / n
    y = np.linspace(0, 1, n + 1)

    def interface_value(z):
        S = z[-1]
        return (4 * z[-2] - z[-3] - 2 * h * S) / (3 + 2 * h * S * eps)

    def supplied_rate(z):
        return (4 * z[-2] - z[-3]) / (2 * h * z[-1])

    def rhs(z, end, f):
        S = z[-1]
        u = np.concatenate(([1.0], z[:-1], [end]))
        curvature = (u[2:] - 2 * u[1:-1] + u[:-2]) / h**2
        gradient = (u[2:] - u[:-2]) / (2 * h)
        return np.append(curvature / (eps * S**2) + y[1:-1] * f / S * gradient, f)

    def exhausted(t, z):
        return interface_value(z)
    exhausted.terminal = True
    exhausted.direction = -1

    S0 = 0.1
    start = np.append(1 - S0 * y[1:-1], S0)
    opts = dict(method="Radau", rtol=1e-8, atol=1e-11)
    one = solve_ivp(lambda t, z: rhs(z, interface_value(z), 1.0), (S0, 1.5),
                    start, events=exhausted, **opts)
    assert one.status == 1
    at_switch = one.y_events[0][0]
    short = 0.1 * eps
    two = solve_ivp(lambda t, z: rhs(z, 0.0, supplied_rate(z)), (0, 3.0),
                    at_switch, t_eval=[short, 3.0], **opts)
    assert two.success
    early, late = two.y[:, 0], two.y[:, 1]
    return (at_switch[-1], 1 - supplied_rate(early), short,
            supplied_rate(late) * late[-1])


shift_ratio = {}
for eps_test in (0.05, 0.025):
    S_switch, drop, short, late_product = moving_boundary(eps_test)
    shift_ratio[eps_test] = (1 - S_switch) / (eps_test**2 / 3)
    drop_ratio = drop / (2 * np.sqrt(eps_test * short / np.pi))
    late_ratio = (1 - late_product) / (eps_test / 3)
    assert abs(late_ratio - 1) < 0.05        # next order is relative eps
# Linear extrapolation to eps = 0 removes the next-order term
shift_limit = 2 * shift_ratio[0.025] - shift_ratio[0.05]
assert abs(shift_limit - 1) < 0.03
assert abs(drop_ratio - 1) < 0.08            # next order is relative eps

# Sizes of neglected effects for the example
eps = C / N
x_fast = 20 * NM                             # rough fast initial growth
E_D, E_R = 1.2, 2.0                          # rough activation energies, eV
k_eV = constants.k / constants.e
inv = (1 / T - 1 / (T + 10)) / k_eV
xc_change = np.exp((E_D - E_R) * inv) - 1
rate_change = np.exp(E_R * inv) - 1
gas_density = constants.atm / (constants.k * T) * 1e-6
gas_D, film = 2.0, 1.0                       # rough, cm^2/s and cm
gas_depletion = R * film / (gas_D * gas_density)

print(f"T = {T:.0f} K, pressure 1 atm")
print(f"D = {D:.1e} cm2/s")
print(f"C = {C:.1e} cm^-3")
print(f"N = {N:.1e} cm^-3")
print(f"R = {R:.1e} cm^-2 s^-1")
print(f"switch thickness x_c = {x_c/NM:.1f} nm")
print(f"linear rate R/N = {rate_lin*HOUR/NM:.2f} nm/h")
print(f"switch time t_c = {t_c/HOUR:.3f} h")
print(f"parabolic constant B = {B*HOUR/NM**2:.0f} nm2/h")
print(f"jump of acceleration = {jump*HOUR**2/NM:.2f} nm/h2")
print(f"numerical acceleration at 0.999 x_c = {below*HOUR**2/NM:.4f} nm/h2")
print(f"numerical acceleration at 1.001 x_c = {above*HOUR**2/NM:.2f} nm/h2")
print(f"c_i at 40 nm = {C - R*40*NM/D:.2e} cm^-3")
for hours in (0.5, 1.0, 4.0, 10.0, 100.0):
    a, b = thickness(hours * HOUR), first_order_thickness(hours * HOUR)
    print(f"t = {hours:.1f} h: zero order {a/NM:.1f} nm, first order {b/NM:.1f} nm")
print(f"first order at t_c = {first_order_thickness(t_c)/NM:.1f} nm")
print(f"rate at 200 nm = {D*C/(N*200*NM)*HOUR/NM:.2f} nm/h")
print(f"x_c at doubled C = {2*x_c/NM:.1f} nm")
for kappa in (0.01, 0.1, 3.0):
    print(f"K/C = {kappa}: order {kappa/(1+kappa):.3f}, "
          f"rate deficit at x_c {100*corner_deficit(kappa):.1f} %, "
          f"initial-rate gain at 2C {2*(1+kappa)/(2+kappa):.3f}")
print(f"rough fast initial oxide = {x_fast/NM:.0f} nm")
print(f"its shortening of t_c = {N*x_fast/R/HOUR:.3f} h = {100*x_fast/x_c:.1f} %")
print(f"rough activation energies: D {E_D} eV, R {E_R} eV")
print(f"+10 K: linear rate {100*rate_change:+.1f} %, x_c {100*xc_change:+.1f} %")
print(f"stored oxidant eps = C/N = {eps:.2e}")
print(f"relative shift of x_c, eps^2/3 = {eps**2/3:.1e}")
print(f"relative late-rate correction, eps/3 = {eps/3:.1e}")
print(f"diffusion time x_c^2/D = {x_c**2/D:.4f} s")
print(f"rough gas film: diffusivity {gas_D} cm2/s, width {film} cm")
print(f"gas density = {gas_density:.2e} cm^-3, depletion = {gas_depletion:.1e}")
print(f"full equation: switch shift/(eps^2/3), eps 0.05: {shift_ratio[0.05]:.4f}")
print(f"full equation: switch shift/(eps^2/3), eps 0.025: {shift_ratio[0.025]:.4f}")
print(f"full equation: same, extrapolated to eps 0: {shift_limit:.4f}")
print(f"full equation: early drop/square-root law, eps 0.025: {drop_ratio:.4f}")
print(f"full equation: late correction/(eps/3), eps 0.025: {late_ratio:.4f}")
print("finished without a failed check")
```

Output:

```
T = 1273 K, pressure 1 atm
D = 7.0e-09 cm2/s
C = 5.0e+16 cm^-3
N = 2.2e+22 cm^-3
R = 4.0e+13 cm^-2 s^-1
switch thickness x_c = 87.5 nm
linear rate R/N = 65.45 nm/h
switch time t_c = 1.337 h
parabolic constant B = 11455 nm2/h
jump of acceleration = -48.96 nm/h2
numerical acceleration at 0.999 x_c = -0.0049 nm/h2
numerical acceleration at 1.001 x_c = -48.81 nm/h2
c_i at 40 nm = 2.71e+16 cm^-3
t = 0.5 h: zero order 32.7 nm, first order 28.2 nm
t = 1.0 h: zero order 65.5 nm, first order 50.7 nm
t = 4.0 h: zero order 195.4 nm, first order 143.7 nm
t = 10.0 h: zero order 326.9 nm, first order 262.1 nm
t = 100.0 h: zero order 1066.7 nm, first order 986.3 nm
first order at t_c = 64.1 nm
rate at 200 nm = 28.64 nm/h
x_c at doubled C = 175.0 nm
K/C = 0.01: order 0.010, rate deficit at x_c 9.0 %, initial-rate gain at 2C 1.005
K/C = 0.1: order 0.091, rate deficit at x_c 23.2 %, initial-rate gain at 2C 1.048
K/C = 3.0: order 0.750, rate deficit at x_c 46.4 %, initial-rate gain at 2C 1.600
rough fast initial oxide = 20 nm
its shortening of t_c = 0.306 h = 22.9 %
rough activation energies: D 1.2 eV, R 2.0 eV
+10 K: linear rate +15.3 %, x_c -5.5 %
stored oxidant eps = C/N = 2.27e-06
relative shift of x_c, eps^2/3 = 1.7e-12
relative late-rate correction, eps/3 = 7.6e-07
diffusion time x_c^2/D = 0.0109 s
rough gas film: diffusivity 2.0 cm2/s, width 1.0 cm
gas density = 5.77e+18 cm^-3, depletion = 3.5e-06
full equation: switch shift/(eps^2/3), eps 0.05: 0.9092
full equation: switch shift/(eps^2/3), eps 0.025: 0.9524
full equation: same, extrapolated to eps 0: 0.9955
full equation: early drop/square-root law, eps 0.025: 0.9726
full equation: late correction/(eps/3), eps 0.025: 0.9884
finished without a failed check
```
